# Spin-orbit light couplings from the time-dependent Foldy-Wouthuysen transformation

**Question**

I am reducing the Dirac Hamiltonian of an electron in a laser field to two-component form. The electron has charge $-e$ with $e>0$, and I use Gaussian units:

$$H=\beta mc^2+c\,\boldsymbol\alpha\cdot\boldsymbol\pi-e\phi,\qquad \boldsymbol\pi=\mathbf p+\frac ec\mathbf A(\mathbf r,t).$$

I used the Foldy-Wouthuysen recipe for static fields, $H'=e^{iS}He^{-iS}$. My spin-orbit term then contains $-\nabla\phi$, the field of the nuclei, but not the electric field of the light. For a uniform $\mathbf A(t)$ with $\phi=0$ I get no spin coupling at all, which looks wrong.

I have also seen a coupling $\boldsymbol\sigma\cdot(\mathbf E\times\mathbf A)$, quadratic in the light field. I can't derive it, and I don't see how a term containing a bare $\mathbf A$ can be physical.

Where does the light's electric field enter, and what is the full list of spin-orbit light couplings with their signs and factors? Does the quadratic term really split the spin levels of a free electron in circularly polarized light? I have in mind 800 nm and $10^{14}$ W/cm².

**Answer**

The missing electric field comes from the time derivative of the transformation itself. The bare $\mathbf A$ is harmless because it belongs to $\boldsymbol\pi$. The splitting depends on the magnetic field that accompanies the electric one, so that question needs a second calculation.

**The transformation with time dependence**

Let $\psi'=e^{X}\psi$ with $X=iS$ anti-Hermitian. Differentiating $\psi'$ gives $i\hbar\,\partial_t\psi'=H'\psi'$ with

$$H'=e^{X}He^{-X}-i\hbar\,e^{X}(\partial_te^{-X}).$$

The second term is absent from the static recipe. Expanding both terms,

$$H'=H+[X,H]+\tfrac12[X,[X,H]]+\dots+i\hbar\left(\dot X+\tfrac12[X,\dot X]+\dots\right).$$

Write $M=mc^2$ and $H=\beta M+O+\mathcal E$. Here $O=c\,\boldsymbol\alpha\cdot\boldsymbol\pi$ is odd ($\beta O=-O\beta$) and $\mathcal E=-e\phi$ is even ($\beta\mathcal E=\mathcal E\beta$). Choose $X=\beta O/2M$. With $\beta^2=1$, the first commutators are

$$[X,\beta M]=\tfrac12(\beta O\beta-\beta\beta O)=-O,$$

$$[X,O]=\frac{\beta O^2-O\beta O}{2M}=\frac{\beta O^2}{M},\qquad [X,\mathcal E]+i\hbar\dot X=\frac{\beta F}{2M},$$

where

$$F=[O,\mathcal E]+i\hbar\dot O .$$

The first commutator cancels $O$. In the last one the potential and the time derivative have combined into one odd operator $F$.

The double commutators follow by applying $X$ again:

$$\tfrac12[X,-O]=-\frac{\beta O^2}{2M},\qquad \tfrac12\Big[X,\frac{\beta O^2}{M}\Big]=-\frac{O^3}{2M^2},$$

$$\tfrac12\Big[X,\frac{\beta F}{2M}\Big]=\frac{\beta O\beta F-\beta F\beta O}{8M^2}=-\frac{[O,F]}{8M^2}.$$

The third-order terms from $\beta M$ and $O$ are $O^3/6M^2$ and $-\beta O^4/6M^3$. The fourth-order term from $\beta M$ is $\beta O^4/24M^3$. Since $-\frac16+\frac1{24}=-\frac18$, the even part is

$$H_{\rm FW}=\beta\left(M+\frac{O^2}{2M}-\frac{O^4}{8M^3}\right)+\mathcal E-\frac{1}{8M^2}[O,F].$$

The odd remainder is $O'=\beta F/2M-O^3/3M^2$ plus smaller terms. A second transformation, with $O'$ in place of $O$, removes it at the cost of an even term $\beta O'^2/2M$. For fixed potentials and momenta, $O\sim c$ and $M\sim c^2$, so $O'\sim c^{-1}$ and this term is of order $c^{-4}$. It is dropped. The regime is $|\boldsymbol\pi|\ll mc$, $\hbar\omega\ll mc^2$ and potential energies small compared with $mc^2$.

**Where the light's field enters**

With $[\mathbf p,\phi]=-i\hbar\nabla\phi$,

$$[O,\mathcal E]=-ec\,\boldsymbol\alpha\cdot[\mathbf p,\phi]=i\hbar ec\,\boldsymbol\alpha\cdot\nabla\phi,\qquad i\hbar\dot O=i\hbar e\,\boldsymbol\alpha\cdot\partial_t\mathbf A .$$

The sum is

$$F=i\hbar ec\,\boldsymbol\alpha\cdot\left(\nabla\phi+\frac1c\partial_t\mathbf A\right)=-i\hbar ec\,\boldsymbol\alpha\cdot\mathbf E .$$

This is the full electric field $\mathbf E=-\nabla\phi-\frac1c\partial_t\mathbf A$. Without $\partial_tX$ the second half is lost, which is what happened in your calculation.

On the upper components $\beta=1$, and products of two $\boldsymbol\alpha$ matrices reduce to products of Pauli matrices:

$$-\frac{[O,F]}{8M^2}=\frac{ie\hbar}{8m^2c^2}\,[\boldsymbol\sigma\cdot\boldsymbol\pi,\boldsymbol\sigma\cdot\mathbf E].$$

Now use $\sigma_i\sigma_j=\delta_{ij}+i\epsilon_{ijk}\sigma_k$, keeping the operator order:

$$[\boldsymbol\sigma\cdot\boldsymbol\pi,\boldsymbol\sigma\cdot\mathbf E]=-i\hbar\nabla\cdot\mathbf E-i\boldsymbol\sigma\cdot(\mathbf E\times\boldsymbol\pi-\boldsymbol\pi\times\mathbf E).$$

The same identity gives $(\boldsymbol\sigma\cdot\boldsymbol\pi)^2=\pi^2+i\boldsymbol\sigma\cdot(\boldsymbol\pi\times\boldsymbol\pi)$. Because $\boldsymbol\pi\times\boldsymbol\pi=-i\hbar(e/c)\mathbf B$, the spin part is $+(e\hbar/c)\boldsymbol\sigma\cdot\mathbf B$. Altogether

$$\begin{aligned}H_{\rm FW}={}&mc^2+\frac{\pi^2}{2m}-e\phi+\frac{e\hbar}{2mc}\boldsymbol\sigma\cdot\mathbf B-\frac{(\boldsymbol\sigma\cdot\boldsymbol\pi)^4}{8m^3c^2}\\&+\frac{e\hbar^2}{8m^2c^2}\nabla\cdot\mathbf E+\frac{e\hbar}{8m^2c^2}\boldsymbol\sigma\cdot(\mathbf E\times\boldsymbol\pi-\boldsymbol\pi\times\mathbf E).\end{aligned}$$

**The list of couplings**

Moving $\boldsymbol\pi$ to the right of $\mathbf E$ gives $\boldsymbol\pi\times\mathbf E=-i\hbar\nabla\times\mathbf E-\mathbf E\times\boldsymbol\pi$. The last term of $H_{\rm FW}$ becomes

$$H_{\rm SO}=\frac{e\hbar}{4m^2c^2}\boldsymbol\sigma\cdot(\mathbf E\times\mathbf p)+\frac{e^2\hbar}{4m^2c^3}\boldsymbol\sigma\cdot(\mathbf E\times\mathbf A)+\frac{ie\hbar^2}{8m^2c^2}\boldsymbol\sigma\cdot(\nabla\times\mathbf E).$$

In Coulomb gauge, let $\phi$ describe the internal field, $\mathbf E_{\rm int}=-\nabla\phi$, and $\mathbf A$ the light, $\mathbf E_L=-\frac1c\partial_t\mathbf A$. Besides the ordinary spin-orbit term $\boldsymbol\sigma\cdot(\mathbf E_{\rm int}\times\mathbf p)$ there are:

- $\dfrac{e\hbar}{4m^2c^2}\boldsymbol\sigma\cdot(\mathbf E_L\times\mathbf p)$, linear in the light. The curl term belongs with it: $\mathbf E_L\times\mathbf p$ alone is not Hermitian if $\nabla\times\mathbf E_L\neq0$.
- $\dfrac{e^2\hbar}{4m^2c^3}\boldsymbol\sigma\cdot(\mathbf E_{\rm int}\times\mathbf A)$, also linear in the light.
- $\dfrac{e^2\hbar}{4m^2c^3}\boldsymbol\sigma\cdot(\mathbf E_L\times\mathbf A)$, quadratic in the light.

**Gauge dependence**

Under $\mathbf A\to\mathbf A+\nabla\chi$, $\phi\to\phi-\frac1c\partial_t\chi$, $\psi\to e^{-ie\chi/\hbar c}\psi$, the fields are unchanged and $\boldsymbol\pi\psi$ acquires the same phase as $\psi$. Hence $\mathbf E\times\boldsymbol\pi$ is gauge covariant, while its two pieces are not.

For a uniform $\mathbf A(t)$, take $\chi=-\mathbf r\cdot\mathbf A$. The new vector potential vanishes, the potential energy gains $+e\,\mathbf r\cdot\mathbf E_L$, and the quadratic term is gone. Its effect is not: a state with $\mathbf p=0$ in the old gauge has momentum $e\mathbf A/c$ in the new one, and $\mathbf E\times\mathbf p$ now supplies the same energy. "The $\mathbf E\times\mathbf A$ interaction" is therefore a name for part of the spin-orbit energy in a stated gauge.

**Your uniform field, checked against the Dirac equation**

For uniform $\mathbf A(t)$ and $\phi=0$, $\mathbf p$ is conserved and $\mathbf B=0$. Writing $H_{\rm SO}=\frac\hbar2\boldsymbol\Omega\cdot\boldsymbol\sigma$ gives the precession vector

$$\boldsymbol\Omega=\frac{e}{2m^2c^2}\,\mathbf E\times\left(\mathbf p+\frac ec\mathbf A\right).$$

For small angles the rotation is $\int\boldsymbol\Omega\,dt$. Since $\int\mathbf E\,dt=-\Delta\mathbf A/c$, the linear part depends on the net change of $\mathbf A$. In a pulse that returns $\mathbf A$ to zero it drops out, leaving the quadratic part. A ramp of $\mathbf A$ along a fixed direction has $\mathbf E\parallel\mathbf A$ and isolates the linear part.

Both cases were tested by propagating the four-component Dirac equation. In units $\hbar=m=c=e=1$ and with $\mathbf p=(0.03,-0.02,0.04)$, an elliptical pulse in the $xy$ plane (peak $A=0.06$, axis ratio 0.6, frequency 0.05, ten cycles under a $\sin^2$ envelope of $\mathbf A$) rotates the spin about $z$ by 0.02534 rad; the formula gives 0.02545 rad. The static recipe would give zero. For a ramp of $\mathbf A$ from 0 to 0.05 along $x$, with the same $\mathbf p$, the rotation vectors are $(0,\,0.000996,\,0.000498)$ from Dirac and $(0,\,0.0010,\,0.0005)$ from the formula. Both deviations are about 0.4% of the predicted rotation, compatible with neglected corrections of relative order $(\pi/mc)^2$ and, for the pulse, a smaller one of order $(\hbar\omega/mc^2)^2$.

**Circular polarization without a magnetic field**

Take $\mathbf A=A_0(\cos\omega t,\;s\sin\omega t,\;0)$, where $s=\pm1$ is the sense of rotation about $z$. Then

$$\mathbf E_L=E_0(\sin\omega t,\;-s\cos\omega t,\;0),\qquad E_0=\frac{\omega A_0}{c},$$

$$(\mathbf E_L\times\mathbf A)_z=sE_0A_0(\sin^2\omega t+\cos^2\omega t)=\frac{s\,cE_0^2}{\omega}.$$

Two oscillating vectors give a static product. For linear polarization $\mathbf E_L\parallel\mathbf A$, and it vanishes. The spin energy is

$$sK\sigma_z,\qquad K=\frac{e^2\hbar E_0^2}{4m^2c^2\omega}.$$

Setting $K=(e\hbar/2mc)B_{\rm eq}$ gives an equivalent static magnetic field $B_{\rm eq}=eE_0^2/(2mc\omega)$.

The Dirac equation confirms this in closed form. For $\mathbf p=0$ and $s=1$, write $a=eA_0$ and $\psi=e^{-i\omega t\Sigma_z/2}\chi$, where $\Sigma_z$ is the four-component spin matrix. The Hamiltonian for $\chi$ is constant,

$$\beta M+a\alpha_x-\tfrac12\hbar\omega\Sigma_z ,$$

and splits into $2\times2$ blocks. Returning to the original frame adds $\pm\hbar\omega/2$, so the positive energies are

$$W_{\uparrow,\downarrow}=\sqrt{(M\mp\tfrac12\hbar\omega)^2+a^2}\pm\tfrac12\hbar\omega .$$

To order $a^2$,

$$W_\uparrow-W_\downarrow=\frac{a^2}{2}\left(\frac1{M-\hbar\omega/2}-\frac1{M+\hbar\omega/2}\right)\simeq\frac{a^2\hbar\omega}{2M^2}=2K .$$

**A running wave: the Zeeman term matters too**

Now let $\mathbf A$ depend on $\theta=\omega t-kz$. Taking the curl gives $\mathbf B=sk\mathbf A$, of amplitude $B_0=kA_0=nE_0$ with $n=ck/\omega$. The Zeeman term averages to zero in first order, but its second-order effect is also quadratic in the light.

At a fixed position, with $b=e\hbar B_0/2mc$, it reads

$$H_Z=sb(\sigma_x\cos\omega t+s\sigma_y\sin\omega t).$$

Setting $\psi=e^{-is\omega t\sigma_z/2}\chi$ turns this into the constant matrix $sb\sigma_x-\frac12s\hbar\omega\sigma_z$, with eigenvalues $\pm\sqrt{(\hbar\omega/2)^2+b^2}$. The state that becomes spin up as $b\to0$ has

$$-s\sqrt{(\hbar\omega/2)^2+b^2}\simeq-\frac{s\hbar\omega}{2}-\frac{sb^2}{\hbar\omega}.$$

The first piece is undone by the return to the original frame. Spin down has the opposite shift, so the Zeeman contribution is

$$-s\frac{b^2}{\hbar\omega}\sigma_z=-s\frac{e^2\hbar B_0^2}{4m^2c^2\omega}\sigma_z .$$

Adding $sK\sigma_z$ gives the net quadratic spin energy of a free electron with zero canonical momentum:

$$H_{\rm net}=s\,\frac{e^2\hbar}{4m^2c^2\omega}\,(E_0^2-B_0^2)\,\sigma_z .$$

I ignored the photon recoil $\hbar k$. It changes the energy denominator by a fraction $\hbar k^2/2m\omega=n^2\hbar\omega/2mc^2$. It also lets $\mathbf E_L\times\mathbf p$ act, with a strength of order $\hbar\omega/mc^2$ relative to the Zeeman coupling. Both are small in the present regime.

In a vacuum running wave $B_0=E_0$, and the result is zero. This can be verified in the Dirac equation with recoil included. For $s=1$, use $\psi=e^{-i\theta\Sigma_z/2}e^{iqz/\hbar}\chi$. The phase shifts $p_z$ to $q+\frac12\hbar k\Sigma_z$, and the Hamiltonian for $\chi$ is

$$\beta M+c\alpha_z(q+\tfrac12\hbar k\Sigma_z)+a\alpha_x-\tfrac12\hbar\omega\Sigma_z .$$

For spin up choose $q=-\hbar k/2$, so that the main component has $p_z=0$. With $g=\hbar\omega/2$ and $ck=\omega$, the matrix in the order (upper up, upper down, lower up, lower down) is

$$\begin{pmatrix}M-g&0&0&a\\0&M+g&a&2g\\0&a&-M-g&0\\a&2g&0&-M+g\end{pmatrix}.$$

Let $W=\sqrt{M^2+a^2}$ and $d=W-M$, so that $d(W+M)=a^2$. Multiplication shows that $(a,\,-d,\,-d^2/a,\,d)$ is an eigenvector with eigenvalue $W-g$. For example, the last row gives $a^2-2gd+(g-M)d=d(W-g)$. For spin down, $q=+\hbar k/2$, the vector is $(d,\,a,\,d,\,d^2/a)$ and the eigenvalue $W+g$. Returning to the original frame adds $+g$ and $-g$, so both spins have energy $W=\sqrt{m^2c^4+e^2A_0^2}$. There is no splitting.

Diagonalization at other ratios tests the factor $1-n^2$. For $eA_0/mc^2=0.01$ and $\hbar\omega/mc^2=0.001$, the splitting divided by $2K$ is 0.99993, 0.74994 and 0.35997 at $B_0/E_0=0$, 0.5 and 0.8, against 1, 0.75 and 0.36. The first deviation is the next term of the square roots above, a relative correction $-\frac34(eA_0/mc^2)^2=-7.5\times10^{-5}$.

**Numbers for your laser**

For circular polarization $I=cE_0^2/4\pi$. At $10^{14}$ W/cm² this gives $E_0=6.47\times10^5$ statV/cm. With $\omega=2.355\times10^{15}$ rad/s,

$$A_0=\frac{cE_0}{\omega}=8.24\ \text{statV},\qquad \frac{eA_0}{mc^2}=4.84\times10^{-3}.$$

The weak-field expansion is justified. With $\hbar\omega=1.550$ eV,

$$K=\frac14\left(\frac{eA_0}{mc^2}\right)^2\hbar\omega=\frac{(4.836\times10^{-3})^2(1.550\ \text{eV})}{4}=9.06\times10^{-6}\ \text{eV}.$$

For comparison, take a model internal field of $10^6$ statV/cm and an electron momentum of $10^{-19}$ g cm/s, both perpendicular to the light vectors they multiply. The amplitudes are

- Zeeman, for $B_0=E_0$: $3.75\times10^{-3}$ eV;
- $\mathbf E_L\times\mathbf p$: $6.9\times10^{-6}$ eV;
- $\mathbf E_{\rm int}\times\mathbf A$: $K E_{\rm int}/E_0=1.40\times10^{-5}$ eV.

These three oscillate at $\omega$, whereas the quadratic term is static.

If a uniform electric field of this amplitude rotates with $\mathbf B=0$, the spin splitting is $2K=1.81\times10^{-5}$ eV. The equivalent field is $B_{\rm eq}=1.57\times10^3$ G (0.157 T), and the precession period $2\pi\hbar/2K$ is 228 ps. That is $\hbar\omega/2K\approx8.6\times10^4$ optical cycles, so a short pulse turns the spin very little.

In the running wave you asked about, the second-order Zeeman shift of spin up is

$$-\frac{(3.748\times10^{-3}\ \text{eV})^2}{1.550\ \text{eV}}=-9.06\times10^{-6}\ \text{eV},$$

which cancels $K$. So your free electron shows no splitting, although the $\mathbf E\times\mathbf A$ term is present in its Hamiltonian.

**When the splitting can survive**

Take a standing wave made of two counter-propagating circular waves whose electric fields rotate in the same sense about $z$. Its electric antinode, where $\mathbf B=0$, is a local version of the uniform case. The electron must then stay within a region much smaller than the wavelength, and $E_0$ is the total amplitude there.

Whatever confines it brings in further terms. For a bound electron, $\boldsymbol\sigma\cdot(\mathbf E_L\times\mathbf p)$ and $\boldsymbol\sigma\cdot(\mathbf E_{\rm int}\times\mathbf A)$ can combine in second order with the ordinary coupling $e\,\mathbf p\cdot\mathbf A/mc$. The ordinary spin-orbit term $\boldsymbol\sigma\cdot(\mathbf E_{\rm int}\times\mathbf p)$ also contributes, together with two powers of $e\,\mathbf p\cdot\mathbf A/mc$. All these results are again quadratic in the light and linear in the spin. If the relevant excitation energies are comparable with $\hbar\omega$, the first combination compares with $K$ roughly as $p^2/(m\hbar\omega)$, which need not be small. If they are much smaller than $\hbar\omega$, the absorption and emission parts largely cancel and the combination is weaker than this estimate. For an atom or a solid, $K$ is therefore one contribution to the light-induced spin splitting, and the others must be calculated in the same gauge.

## Computed values

```
FW expansion: error ratio when c is doubled = 15.92
Pulse and ramp tests, units hbar = m = c = e = 1:
  momentum p = [ 0.03 -0.02  0.04]
  pulse: amplitude 0.06, ellipticity 0.6, frequency 0.05
  pulse rotation about z, Dirac = 0.025339 rad
  pulse rotation about z, FW    = 0.025447 rad
  pulse relative deviation (vector) = 4.30e-03
  ramp rotation, Dirac = [0.        0.0009961 0.000498 ] rad
  ramp rotation, FW    = [0.     0.001  0.0005] rad
  ramp relative deviation (vector) = 3.91e-03
Dirac splitting / (a^2 w/2), with a = 0.01, w = 0.001:
  B0/E0 = 0: 0.99993   (1 - n^2 = 1.00)
  B0/E0 = 0.5: 0.74994   (1 - n^2 = 0.75)
  B0/E0 = 0.8: 0.35997   (1 - n^2 = 0.36)
  B0/E0 = 1: -0.00000   (1 - n^2 = 0.00)
Worked example, circular polarization:
  wavelength = 800 nm
  running-wave intensity = 1.0e+14 W/cm^2
  internal field = 1.0e+06 statV/cm
  electron momentum = 1.0e-19 g cm/s
  angular frequency = 2.3546e+15 rad/s
  photon energy = 1.5498 eV
  field amplitude E0 = 6.4743e+05 statV/cm
  vector potential A0 = 8.2434e+00 statV
  e A0/(m c^2) = 4.8362e-03
  Zeeman amplitude for B0 = E0 = 3.7476e-03 eV
  linear coupling E_L x p = 6.8614e-06 eV
  linear coupling E_int x A = 1.3997e-05 eV
  quadratic coupling E_L x A = 9.0621e-06 eV
  second-order Zeeman shift, spin up = -9.0620e-06 eV
  spin splitting for B = 0, FW = 1.81241e-05 eV
  spin splitting for B = 0, Dirac = 1.81238e-05 eV
  equivalent magnetic field = 1.5656e+03 G
  precession period for B = 0 = 228.19 ps
  |Dirac splitting|, running wave, below 1e-9 of B = 0 value: True
```
